# Contact densities of ns states and the Mössbauer isomer shift: verification in Python

```python
"""
Result under test: a hydrogen-like ns electron has the contact density
    |psi(0)|^2 = Z^3 / (pi n^3 a0^3),
and a change of s occupation at fixed orbital gives the isomer shift
    delta = alpha * (f_absorber - f_source) * |psi(0)|^2,
    alpha = c Z e^2 D / (6 epsilon_0 E_gamma).
Z: nuclear charge number, n: principal quantum number, a0: Bohr radius,
f: number of electrons in the ns orbital, alpha: calibration constant,
D: mean square charge radius of the excited minus the ground nucleus,
E_gamma: gamma energy. Positive velocity: source moves to the absorber.
The electron is non-relativistic.
"""
from fractions import Fraction
from math import factorial, pi, sqrt

import numpy as np
import sympy as sp
from scipy.constants import c, e, epsilon_0, physical_constants
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, roots_laguerre

a0 = physical_constants["Bohr radius"][0]


def contact_density(Z, n):
    """Derived formula, in m^-3."""
    return Z**3 / (pi * n**3 * a0**3)


def s_states(potential, scale, size):
    """Diagonalize the s-wave Hamiltonian in a Laguerre basis.

    Lengths in a0, energies in hartree; the basis functions of u = r R are
    x exp(-x/2) L_k^2(x) with x = scale * r, normalized.
    Returns the energies and the contact densities in a0^-3.
    """
    x, weight = roots_laguerre(130)
    root_weight = np.sqrt(weight)
    values, slopes, slopes_at_zero = [], [], []
    for k in range(size):
        norm = 1 / sqrt((k + 1) * (k + 2))
        poly = eval_genlaguerre(k, 2.0, x)
        lower = eval_genlaguerre(k - 1, 3.0, x) if k > 0 else 0 * x
        values.append(norm * x * poly * root_weight)
        slopes.append(norm * ((1 - x / 2) * poly - x * lower) * root_weight)
        slopes_at_zero.append(norm * (k + 1) * (k + 2) / 2)
    values, slopes = np.array(values), np.array(slopes)
    kinetic = 0.5 * scale**2 * slopes @ slopes.T
    hamiltonian = kinetic + (values * potential(x / scale)) @ values.T
    energies, vectors = eigh(hamiltonian)
    slope = scale**1.5 * np.array(slopes_at_zero) @ vectors
    return energies, slope**2 / (4 * pi)


def radial_polynomial(n):
    """Power series solving x w'' + (2-x) w' + (n-1) w = 0, w(0) = n."""
    coefficients = [Fraction(n)]
    for k in range(n - 1):
        coefficients.append(-coefficients[-1] * Fraction(n - 1 - k,
                                                         (k + 1) * (k + 2)))
    return coefficients


def norm_integral(n):
    """Exact integral of x^2 exp(-x) w^2 over x from 0 to infinity."""
    w = radial_polynomial(n)
    return sum(w[i] * w[j] * factorial(i + j + 2)
               for i in range(n) for j in range(n))


def density(Z, n, r):
    """Density of the ns state at radius r, normalized by explicit sums."""
    x = 2 * Z * r / (n * a0)
    w = sum(float(a) * x**k for k, a in enumerate(radial_polynomial(n)))
    prefactor = (2 * Z / (n * a0))**3 / float(norm_integral(n))
    return prefactor * np.exp(-x) * w**2 / (4 * pi)


def nuclear_size_energy(Z, n, radius, shape):
    """First-order energy (J) of a finite nucleus relative to a point."""
    nodes, weights = np.polynomial.legendre.leggauss(30)
    s, weights = (nodes + 1) / 2, weights / 2
    if shape == "ball":
        difference = 1 / s - 1.5 + 0.5 * s**2
    else:
        difference = 1 / s - 1
    potential = Z * e**2 / (4 * pi * epsilon_0 * radius) * difference
    integrand = density(Z, n, radius * s) * potential * s**2
    return 4 * pi * radius**3 * np.sum(weights * integrand)


# Generating function: differential equation and product integral.
x, t, s = sp.symbols("x t s", positive=True)
G = (1 - t)**-2 * sp.exp(-x * t / (1 - t))
equation = x * sp.diff(G, x, 2) + (2 - x) * sp.diff(G, x) + t * sp.diff(G, t)
assert sp.simplify(equation / G) == 0
decay = sp.symbols("decay", positive=True)
moment = sp.integrate(x**2 * sp.exp(-decay * x), (x, 0, sp.oo))
product = moment.subs(decay, 1 + t / (1 - t) + s / (1 - s))
product = product / ((1 - t)**2 * (1 - s)**2)
closed = 2 * (1 - t) * (1 - s) / (1 - t * s)**3
assert sp.simplify(product - closed) == 0

# Norm integral from the power series, in exact arithmetic.
for n in range(1, 9):
    assert norm_integral(n) == 2 * n**2

# Contact densities from diagonalization against the formula.
largest_error = 0.0
for Z in (1, 20):
    energies, contacts = s_states(lambda r: -Z / r, 1.0 * Z, 50)
    for n in range(1, 6):
        assert abs(energies[n - 1] / (-Z**2 / (2 * n**2)) - 1) < 1e-7
        error = abs(contacts[n - 1] / a0**3 / contact_density(Z, n) - 1)
        largest_error = max(largest_error, error)
assert largest_error < 1e-6

# Model parameters of the worked example.
Z, n = 20, 4
f_source, f_absorber = 0.60, 0.70
alpha = 1.5e-35
gamma_energy = 20e3 * e
ground_radius = 5e-15

# Conversion of the occupation change.
rho = contact_density(Z, n)
delta_f = f_absorber - f_source
delta_rho = delta_f * rho
shift = alpha * delta_rho
energy_shift = gamma_energy * shift / c

# Nuclear-size energy for two charge shapes. The density falls by a few
# parts in a thousand across the nucleus, which sets the tolerance.
size_parameter = Z * ground_radius / a0
size_ratios = {}
for shape, mean_square in (("ball", 0.6 * ground_radius**2),
                           ("shell", ground_radius**2)):
    formula = Z * e**2 * rho * mean_square / (6 * epsilon_0)
    numerical = nuclear_size_energy(Z, n, ground_radius, shape)
    size_ratios[shape] = numerical / formula
    assert abs(size_ratios[shape] - 1) < 3e-3

# Isomer shift from gamma energies in source and absorber.
radius_change = 6 * epsilon_0 * gamma_energy * alpha / (c * Z * e**2)
excited_radius = sqrt(ground_radius**2 + radius_change / 0.6)
per_electron = (nuclear_size_energy(Z, n, excited_radius, "ball")
                - nuclear_size_energy(Z, n, ground_radius, "ball"))
gamma_source = f_source * per_electron
gamma_absorber = f_absorber * per_electron
shift_numerical = c * (gamma_absorber - gamma_source) / gamma_energy
assert abs(shift_numerical / shift - 1) < 4e-3

# A valence electron sees charge 20 close in and charge 1 far out.
screening_length = 0.3


def screened(r):
    return -(1 + (Z - 1) * np.exp(-r / screening_length)) / r


_, coarse = s_states(screened, 6.0, 58)
screened_energies, fine = s_states(screened, 6.0, 70)
assert abs(coarse[n - 1] / fine[n - 1] - 1) < 1e-4
rho_screened = fine[n - 1] / a0**3
rho_outer = contact_density(1, n)
assert 3 * rho_outer < rho_screened < rho / 3
shift_screened = alpha * delta_f * rho_screened

print(f"Bohr radius a0 = {a0:.6e} m")
print("Contact density of one ns electron:")
print("n   Z=1 (a0^-3)   Z=1 (m^-3)    Z=20 (m^-3)")
for level in range(1, 6):
    one = contact_density(1, level)
    print(f"{level}   {one * a0**3:.6f}      {one:.4e}    "
          f"{contact_density(20, level):.4e}")
print(f"Largest relative error, diagonalization = {largest_error:.1e}")
print(f"Example: Z = {Z}, n = {n}")
print(f"s occupation, source = {f_source:.2f} electrons")
print(f"s occupation, absorber = {f_absorber:.2f} electrons")
print(f"Occupation change = {delta_f:.2f} electrons")
print(f"Calibration constant alpha = {alpha:.2e} m^4/s")
print(f"4s contact density = {rho:.4e} m^-3")
print(f"4s contact density, converted = {rho * a0**3:.3f} a0^-3")
print(f"Contact density change = {delta_rho:.4e} m^-3")
print(f"Isomer shift = {shift:.4e} m/s")
print(f"Isomer shift, converted = {shift * 1e3:.4f} mm/s")
print(f"Shift per added 4s electron = {alpha * rho * 1e3:.3f} mm/s")
print(f"Gamma energy = {gamma_energy / e / 1e3:.1f} keV")
print(f"Energy equivalent of the shift = {energy_shift / e:.3e} eV")
print(f"Ground nuclear ball radius = {ground_radius * 1e15:.1f} fm")
print(f"Implied change of <r^2> = {radius_change * 1e30:.5f} fm^2")
print(f"Z * radius / a0 = {size_parameter:.3e} (no unit)")
print(f"Size energy, integral/formula, ball = {size_ratios['ball']:.5f}")
print(f"Size energy, integral/formula, shell = {size_ratios['shell']:.5f}")
print(f"Shift from nuclear integrals = {shift_numerical * 1e3:.4f} mm/s")
print(f"Integral shift / formula shift = {shift_numerical / shift:.5f}")
print("Screened potential, inner charge 20, outer charge 1:")
print(f"Screening length = {screening_length:.2f} a0")
print(f"Screened 4s energy = {screened_energies[n - 1]:.5f} hartree")
print(f"Screened 4s contact density = {rho_screened:.4e} m^-3")
print(f"Hydrogen-like Z=20 / screened = {rho / rho_screened:.2f}")
print(f"Screened / hydrogen-like Z=1 = {rho_screened / rho_outer:.2f}")
print(f"Isomer shift, screened 4s = {shift_screened * 1e3:.5f} mm/s")
print("all tests passed")
```

Printed output:

```
Bohr radius a0 = 5.291772e-11 m
Contact density of one ns electron:
n   Z=1 (a0^-3)   Z=1 (m^-3)    Z=20 (m^-3)
1   0.318310      2.1481e+30    1.7184e+34
2   0.039789      2.6851e+29    2.1481e+33
3   0.011789      7.9558e+28    6.3646e+32
4   0.004974      3.3563e+28    2.6851e+32
5   0.002546      1.7184e+28    1.3748e+32
Largest relative error, diagonalization = 1.9e-11
Example: Z = 20, n = 4
s occupation, source = 0.60 electrons
s occupation, absorber = 0.70 electrons
Occupation change = 0.10 electrons
Calibration constant alpha = 1.50e-35 m^4/s
4s contact density = 2.6851e+32 m^-3
4s contact density, converted = 39.789 a0^-3
Contact density change = 2.6851e+31 m^-3
Isomer shift = 4.0276e-04 m/s
Isomer shift, converted = 0.4028 mm/s
Shift per added 4s electron = 4.028 mm/s
Gamma energy = 20.0 keV
Energy equivalent of the shift = 2.687e-08 eV
Ground nuclear ball radius = 5.0 fm
Implied change of <r^2> = 0.01659 fm^2
Z * radius / a0 = 1.890e-03 (no unit)
Size energy, integral/formula, ball = 0.99843
Size energy, integral/formula, shell = 0.99811
Shift from nuclear integrals = 0.4018 mm/s
Integral shift / formula shift = 0.99764
Screened potential, inner charge 20, outer charge 1:
Screening length = 0.30 a0
Screened 4s energy = -0.09895 hartree
Screened 4s contact density = 4.2128e+30 m^-3
Hydrogen-like Z=20 / screened = 63.74
Screened / hydrogen-like Z=1 = 125.52
Isomer shift, screened 4s = 0.00632 mm/s
all tests passed
```
